# Does a Fano Factor of 1/3 Prove Phase Coherence?: a numerical check

```python
"""
Result under test: a diffusive wire without energy relaxation has Fano factor
1/3 whether or not phases are kept, so 1/3 is no proof of phase coherence.
Semiclassical noise: S = 4 G * integral ds dE f(1-f), with
f = (1-s) f_left + s f_right, which gives S = (2G/3)[4T + V coth(V/2T)].
Symbols: s = position/length, G = conductance, T = temperature (energy),
V = bias (energy), S = one-sided current noise, Fano factor = S/(2 e I).
gamma = diffusion time / energy relaxation time.
Independent roads: exact master equation of a classical exclusion chain,
random scattering matrices, and a numerical kinetic equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.special import expit

# ---------- classical chain with at most one particle per site ----------


def exclusion_chain(sites):
    """Exact mean current, Fano factor and density; full left, empty right."""
    dim = 2 ** sites
    entering = np.zeros((dim, dim))
    other = np.zeros((dim, dim))
    for state in range(dim):
        if not state & 1:
            entering[state | 1, state] += 1
        if (state >> (sites - 1)) & 1:
            other[state ^ (1 << (sites - 1)), state] += 1
        for i in range(sites - 1):
            if ((state >> i) & 1) != ((state >> (i + 1)) & 1):
                other[state ^ (3 << i), state] += 1
    generator = entering + other
    generator -= np.diag(generator.sum(axis=0))
    bordered = generator.copy()
    bordered[-1] = 1.0                      # replaces one redundant equation
    rhs = np.zeros(dim)
    rhs[-1] = 1.0
    steady = np.linalg.solve(bordered, rhs)
    current = (entering @ steady).sum()
    rhs = -(entering @ steady - current * steady)
    rhs[-1] = 0.0
    response = np.linalg.solve(bordered, rhs)
    variance_rate = current + 2 * (entering @ response).sum()
    density = np.array([sum(steady[k] for k in range(dim) if (k >> i) & 1)
                        for i in range(sites)])
    return current, variance_rate / current, density


chain = {n: exclusion_chain(n) for n in (2, 4, 6, 8)}


def extrapolate(n1, n2):
    """Infinite-chain value if the leading correction is 1/(sites+1)."""
    return ((n2 + 1) * chain[n2][1] - (n1 + 1) * chain[n1][1]) / (n2 - n1)


chain_limit = extrapolate(6, 8)
assert abs(extrapolate(4, 6) - chain_limit) < 1e-8
assert abs(chain_limit - 1 / 3) < 1e-8
assert np.allclose(np.diff(chain[8][2], 2), 0, atol=1e-10)  # linear profile

# angular average of the squared change in the velocity component along the
# wire, in units of the Fermi velocity squared, for isotropic scattering
nodes, weights = np.polynomial.legendre.leggauss(8)
velocity_jump = np.sum(np.outer(weights, weights) / 4
                       * (nodes[:, None] - nodes[None, :]) ** 2)
assert abs(velocity_jump - 2 / 3) < 1e-12

# ---------- coherent wire: composed random scattering matrices ----------
rng = np.random.default_rng(7)


def random_unitary(n):
    z = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    q, r = np.linalg.qr(z)
    d = np.diag(r)
    return q * (d / np.abs(d))


channels, slices, slice_transmission, samples = 50, 32, 0.8, 60
amp_t, amp_r = np.sqrt(slice_transmission), np.sqrt(1 - slice_transmission)
moments = []
for _ in range(samples):
    t_total = np.eye(channels, dtype=complex)
    r_right = np.zeros((channels, channels), dtype=complex)
    for _ in range(slices):
        u_left, u_right = random_unitary(channels), random_unitary(channels)
        loop = np.eye(channels) + amp_r * r_right @ u_left
        solved = np.linalg.solve(loop, np.hstack([t_total, r_right]))
        t_total = amp_t * u_right @ solved[:, :channels]
        r_right = (amp_r * u_right + amp_t * u_right
                   @ solved[:, channels:] @ (amp_t * u_left))
    prob = np.linalg.svd(t_total, compute_uv=False) ** 2
    assert prob.max() < 1 + 1e-9
    moments.append([prob.sum(), (prob ** 2).sum(), (prob ** 3).sum()])
moments = np.array(moments)
g_mean, second, third = moments.mean(axis=0)
g_rms = moments[:, 0].std(ddof=1)
coherent_fano = 1 - second / g_mean
g_classical = channels / (1 + slices * (1 - slice_transmission)
                          / slice_transmission)


def bimodal_moment(p):
    """Integral over u of transmission**p, with transmission 1/cosh(u)^2."""
    return quad(lambda u: np.cosh(u) ** (-2 * p), 0, 30)[0]


bimodal_fano = 1 - bimodal_moment(2) / bimodal_moment(1)
bimodal_third = bimodal_moment(3) / bimodal_moment(1)
assert abs(bimodal_fano - 1 / 3) < 1e-8
# tolerances: statistical scatter of 60 samples and finite channel number
assert abs(coherent_fano - 1 / 3) < 0.025
assert abs(third / g_mean - bimodal_third) < 0.035
assert abs(g_mean - g_classical) < 0.15
assert 0.17 < g_rms < 0.35

# ---------- copper wire: inputs (rough typical values where noted) ----------
e, hbar, m_e, k_B = const.e, const.hbar, const.m_e, const.k
lattice_nm = 0.361                # fcc-Cu, rounded
mean_free_path = 20e-9            # rough, impure film
length, width, thickness = 10000e-9, 100e-9, 50e-9
temperature, bias = 0.02, 2e-4    # K, V
phonon_constant = 2e9             # W m^-3 K^-5, rough for copper
kT = k_B * temperature / e        # eV

density = 4 / (lattice_nm * 1e-9) ** 3
k_fermi = (3 * np.pi ** 2 * density) ** (1 / 3)
v_fermi = hbar * k_fermi / m_e
fermi_energy = 0.5 * m_e * v_fermi ** 2 / e
diffusion = v_fermi * mean_free_path / 3
states = 1.5 * density / (fermi_energy * e)     # both spins, per J m^3
conductivity = e ** 2 * states * diffusion
drude = density * e ** 2 * mean_free_path / (m_e * v_fermi)
assert abs(conductivity / drude - 1) < 1e-10
area = width * thickness
resistance = length / (conductivity * area)
current = bias / resistance
diffusion_time = length ** 2 / diffusion

# ---------- kinetic equation with energy relaxation ----------
s = np.linspace(0, 1, 401)
energy = np.arange(-8e-4, 1e-3, 7e-7)           # eV


def hot_temperature(v):
    return np.sqrt(kT ** 2 + 3 / np.pi ** 2 * v ** 2 * s * (1 - s))


def local_equilibrium(v, temps):
    return expit((v * (1 - s)[:, None] - energy[None, :]) / temps[:, None])


def distribution(v, gamma, temps):
    """Solve f'' = gamma (f - f_local) with reservoir values at both ends."""
    target = local_equilibrium(v, temps)
    c = gamma * (s[1] - s[0]) ** 2
    band = np.zeros((3, s.size))
    band[0, 2:] = 1.0
    band[1, 1:-1] = -2.0 - c
    band[1, [0, -1]] = 1.0
    band[2, :-2] = 1.0
    rhs = -c * target
    rhs[[0, -1]] = target[[0, -1]]
    return solve_banded((1, 1), band, rhs)


def noise_ratio(f, v):
    """S/(2 e I) by direct integration of f(1-f)."""
    return 2 * trapezoid(trapezoid(f * (1 - f), energy, axis=1), s) / v


hot = hot_temperature(bias)
cold = np.full_like(s, kT)
fano_elastic = noise_ratio(distribution(bias, 0.0, hot), bias)
fano_formula = (4 * kT + bias / np.tanh(bias / (2 * kT))) / (3 * bias)
assert abs(fano_elastic - fano_formula) < 1e-4
v_low = 0.8 * bias
ratio_low = noise_ratio(distribution(v_low, 0.0, hot_temperature(v_low)),
                        v_low)
fano_slope = (fano_elastic * bias - ratio_low * v_low) / (bias - v_low)
assert abs(fano_slope - 1 / 3) < 1e-4
v_small = 1e-3 * kT                              # equilibrium noise limit
johnson = noise_ratio(distribution(v_small, 0.0, cold), v_small)
assert abs(johnson * v_small / (2 * kT) - 1) < 1e-4

scaled = np.sqrt(3) * bias / (2 * np.pi * kT)
hot_formula = kT * (1 + (scaled + 1 / scaled) * np.arctan(scaled)) / bias
hot_direct = noise_ratio(local_equilibrium(bias, hot), bias)
assert abs(hot_direct - hot_formula) < 1e-3      # position grid near the ends
strong = 2000.0
fano_strong = noise_ratio(distribution(bias, strong, hot), bias)
assert abs(fano_strong - hot_formula) < 0.01     # finite relaxation strength
fano_lattice = noise_ratio(distribution(bias, strong, cold), bias)
assert fano_lattice < 0.1
hot_limit = 2 * quad(lambda x: np.sqrt(3 * x * (1 - x)) / np.pi, 0, 1)[0]
assert abs(hot_limit - np.sqrt(3) / 4) < 1e-8

# ---------- sizes of neglected effects (order of magnitude) ----------
r_per_m = resistance / length
noise_kT = fano_elastic * bias / 2               # eV, from S = 4 G kT_noise
tau_phi = (hbar ** 2 / (2 * noise_kT * e * e ** 2 * r_per_m
                        * np.sqrt(diffusion))) ** (2 / 3)
length_phi = np.sqrt(diffusion * tau_phi)
length_bias = np.sqrt(hbar * diffusion / (e * bias))
rate_energy = (e * bias / hbar) * e ** 2 * r_per_m * length_bias / hbar
length_energy = np.sqrt(diffusion / rate_energy)
gamma = diffusion_time * rate_energy
f_relaxed = distribution(bias, gamma, hot)
f_local = local_equilibrium(bias, hot)
lost_charge = trapezoid(f_relaxed - f_local, energy, axis=1)
lost_energy = trapezoid((f_relaxed - f_local) * energy, energy, axis=1)
assert np.max(np.abs(lost_charge)) < 1e-4 * bias
assert np.max(np.abs(lost_energy)) < 1e-4 * bias ** 2
fano_relaxed = noise_ratio(f_relaxed, bias)
fano_relaxed3 = noise_ratio(distribution(bias, 3 * gamma, hot), bias)
assert fano_elastic < fano_relaxed < fano_relaxed3 < fano_strong
assert length_phi < length < length_energy * 3

hot_kelvin = hot * e / k_B
phonon_power = (phonon_constant * area * length
                * trapezoid(hot_kelvin ** 5 - temperature ** 5, s))
joule_power = bias ** 2 / resistance
conductance_quantum = 2 * e ** 2 / const.h
relative_fluctuation = g_rms * conductance_quantum * resistance
noise_SI = 2 * e * current * fano_elastic

print("CLASSICAL EXCLUSION CHAIN (no phases)")
for n in chain:
    print(f"Fano factor, {n} sites: {chain[n][1]:.5f}")
print(f"Fano factor, infinite chain: {chain_limit:.5f}")
print("COHERENT RANDOM WIRE")
print(f"channels {channels}, slices {slices}, samples {samples}")
print(f"transmission of one slice: {slice_transmission:.2f}")
print(f"mean sum of transmissions: {g_mean:.3f}")
print(f"classical series value: {g_classical:.3f}")
print(f"standard deviation of the sum: {g_rms:.3f}")
print(f"Fano factor, simulated: {coherent_fano:.4f}")
print(f"Fano factor, bimodal distribution: {bimodal_fano:.5f}")
print(f"<T^3>/<T>, simulated: {third / g_mean:.4f}")
print(f"<T^3>/<T>, bimodal distribution: {bimodal_third:.4f}")
print("COPPER WIRE, INPUTS")
print(f"lattice constant: {lattice_nm:.3f} nm")
print(f"mean free path (rough): {mean_free_path * 1e9:.0f} nm")
print(f"length: {length * 1e9:.0f} nm")
print(f"width: {width * 1e9:.0f} nm, thickness: {thickness * 1e9:.0f} nm")
print(f"temperature: {temperature:.3f} K, kT: {kT:.3e} eV")
print(f"bias energy: {bias:.1e} eV, bias/kT: {bias / kT:.1f}")
print(f"phonon constant (rough): {phonon_constant:.1e} W/(m^3 K^5)")
print("COPPER WIRE, RESULTS")
print(f"electron density: {density * 1e-27:.1f} per nm^3")
print(f"Fermi energy (free electrons): {fermi_energy:.2f} eV")
print(f"Fermi velocity: {v_fermi:.3e} m/s")
print(f"diffusion constant: {diffusion * 1e4:.1f} cm^2/s")
print(f"resistance: {resistance:.1f} ohm")
print(f"current: {current * 1e6:.3f} uA")
print(f"diffusion time: {diffusion_time * 1e9:.2f} ns")
print(f"noise S, elastic: {noise_SI:.3e} A^2/Hz")
print(f"S/(2eI), elastic, at this temperature: {fano_elastic:.4f}")
print(f"Fano factor from slope of S: {fano_slope:.4f}")
print("NEGLECTED EFFECTS")
print(f"dephasing length (estimate): {length_phi * 1e9:.0f} nm")
print(f"energy relaxation length (est.): {length_energy * 1e9:.0f} nm")
print(f"gamma (estimate): {gamma:.2f}")
print(f"S/(2eI) with this gamma: {fano_relaxed:.4f}")
print(f"S/(2eI) with three times gamma: {fano_relaxed3:.4f}")
print(f"S/(2eI), gamma = {strong:.0f}: {fano_strong:.4f}")
print(f"S/(2eI), full electron equilibrium: {hot_formula:.4f}")
print(f"hot-electron Fano factor, zero temperature: {hot_limit:.4f}")
print(f"S/(2eI), lattice cooling, gamma = {strong:.0f}: {fano_lattice:.4f}")
print(f"highest hot-electron temperature: {hot_kelvin.max():.3f} K")
print(f"phonon power / Joule power: {phonon_power / joule_power:.4f}")
print(f"mean free path / length: {mean_free_path / length:.4f}")
print(f"rms dG/G, coherent, zero T and bias, no time reversal or spin-orbit: {relative_fluctuation:.2e}")
print("every check passed")
```

Output:

```
CLASSICAL EXCLUSION CHAIN (no phases)
Fano factor, 2 sites: 0.44444
Fano factor, 4 sites: 0.40000
Fano factor, 6 sites: 0.38095
Fano factor, 8 sites: 0.37037
Fano factor, infinite chain: 0.33333
COHERENT RANDOM WIRE
channels 50, slices 32, samples 60
transmission of one slice: 0.80
mean sum of transmissions: 5.625
classical series value: 5.556
standard deviation of the sum: 0.281
Fano factor, simulated: 0.3374
Fano factor, bimodal distribution: 0.33333
<T^3>/<T>, simulated: 0.5274
<T^3>/<T>, bimodal distribution: 0.5333
COPPER WIRE, INPUTS
lattice constant: 0.361 nm
mean free path (rough): 20 nm
length: 10000 nm
width: 100 nm, thickness: 50 nm
temperature: 0.020 K, kT: 1.723e-06 eV
bias energy: 2.0e-04 eV, bias/kT: 116.0
phonon constant (rough): 2.0e+09 W/(m^3 K^5)
COPPER WIRE, RESULTS
electron density: 85.0 per nm^3
Fermi energy (free electrons): 7.05 eV
Fermi velocity: 1.575e+06 m/s
diffusion constant: 105.0 cm^2/s
resistance: 65.7 ohm
current: 3.043 uA
diffusion time: 9.52 ns
noise S, elastic: 3.362e-25 A^2/Hz
S/(2eI), elastic, at this temperature: 0.3448
Fano factor from slope of S: 0.3333
NEGLECTED EFFECTS
dephasing length (estimate): 3971 nm
energy relaxation length (est.): 10779 nm
gamma (estimate): 0.86
S/(2eI) with this gamma: 0.3548
S/(2eI) with three times gamma: 0.3689
S/(2eI), gamma = 2000: 0.4313
S/(2eI), full electron equilibrium: 0.4334
hot-electron Fano factor, zero temperature: 0.4330
S/(2eI), lattice cooling, gamma = 2000: 0.0376
highest hot-electron temperature: 0.640 K
phonon power / Joule power: 0.0087
mean free path / length: 0.0020
rms dG/G, coherent, zero T and bias, no time reversal or spin-orbit: 1.43e-03
every check passed
```
